# How a photodecomposable quencher steepens the net-acid image, and when: test program

```python
"""Net-acid image of a resist with a photodecomposable quencher (PDQ).
Result under test: with acid A = P0(1-exp(-Cp E)) and surviving base
B = Q0 exp(-Cq E), the net acid H = A-B has slope |A'|+|B'|. It is steeper than
for a uniform base of equal edge concentration by 1 + Cq B/(Cp (P0-A)).
At equal loading and re-sized dose the advantage is conditional on r = Cq/Cp.
E: local dose (mJ/cm2); P0, Q0, A, B, H: concentrations (nm^-3);
h: threshold of H; G = E dH/dE at H = h; x: position from the bright centre (nm).
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy import constants as const

P0, Q0, h = 0.10, 0.03, 0.01          # nm^-3
Cp, Cq = 0.05, 0.04                   # cm2/mJ
pitch, contrast = 90.0, 0.8           # nm, dimensionless
film, alpha = 80.0, 1.5e-3            # nm, 1/nm (base e)
blur = 8.0                            # nm, rms diffusion length
wavelength = 193e-9                   # m
edge = pitch / 4


def image(x, dose):
    return dose * (1 + contrast * np.cos(2 * np.pi * x / pitch))


def acid_of(E, cp=Cp, p0=P0):
    return -p0 * np.expm1(-cp * E)


def net_acid(E, cp, p0, cq, q0):
    return acid_of(E, cp, p0) - q0 * np.exp(-cq * E)


def edge_dose(cp, p0, cq, q0, thr):
    return brentq(lambda E: net_acid(E, cp, p0, cq, q0) - thr,
                  0, 50 / cp, xtol=1e-18, rtol=1e-15, maxiter=500)


def log_slope(cp, p0, cq, q0, thr):
    E = edge_dose(cp, p0, cq, q0, thr)
    return E * (cp * p0 * np.exp(-cp * E) + cq * q0 * np.exp(-cq * E))


def baked_acid(a0, b0, kt=4000.0):
    """Acid left after bimolecular neutralization, by direct integration."""
    s = solve_ivp(lambda t, y: [-y[0] * y[1], -y[0] * y[1]], (0, kt),
                  [a0, b0], method="LSODA", rtol=1e-11, atol=1e-15)
    return s.y[0, -1]


def measured_slope(dose, base_of, d=0.1):
    """Minus dH/dx at the edge from the kinetics at two neighbouring points."""
    v = []
    for x in (edge - d, edge + d):
        E = image(x, dose)
        v.append(baked_acid(acid_of(E), base_of(E)))
    return (v[0] - v[1]) / (2 * d)


# Same dose, same edge, same base at the edge
ils = 2 * np.pi * contrast / pitch
E_pdq = edge_dose(Cp, P0, Cq, Q0, h)
A_e = acid_of(E_pdq)
B_e = Q0 * np.exp(-Cq * E_pdq)
gain = 1 + Cq * B_e / (Cp * (P0 - A_e))
slope_pdq = measured_slope(E_pdq, lambda E: Q0 * np.exp(-Cq * E))
slope_match = measured_slope(E_pdq, lambda E: B_e)
assert abs(slope_pdq / slope_match / gain - 1) < 1e-4
G_pdq = log_slope(Cp, P0, Cq, Q0, h)
assert abs(slope_pdq / (G_pdq * ils) - 1) < 1e-4
# Control: base generated by light, equal to B_e at the edge, must flatten H
load_pbg = B_e / -np.expm1(-Cq * E_pdq)
slope_pbg = measured_slope(E_pdq, lambda E: -load_pbg * np.expm1(-Cq * E))
assert slope_pbg < slope_match < slope_pdq

# Same loading, each dose re-sized to the same edge
E_uni = edge_dose(Cp, P0, 0.0, Q0, h)
G_uni = log_slope(Cp, P0, 0.0, Q0, h)
slope_uni = measured_slope(E_uni, lambda E: Q0)
assert abs(slope_uni / (G_uni * ils) - 1) < 1e-4


def advantage(r):
    return log_slope(Cp, P0, r * Cp, Q0, h) - G_uni


r_cross = brentq(advantage, 1.0, 10.0)
signs = np.sign([advantage(r) for r in np.linspace(0.05, 10, 200)])
assert np.count_nonzero(np.diff(signs)) == 1 and signs[0] > 0
G_fast = log_slope(Cp, P0, 5 * Cp, Q0, h)
assert G_fast < G_uni
# Weak-exposure law in scaled units (P0 = Cp = 1)
q_small = h_small = 1e-4
for r in (0.8, 1.5, 3.0):
    diff = (log_slope(1, 1, r, q_small, h_small)
            - log_slope(1, 1, 0, q_small, h_small))
    law = (q_small + h_small) ** 2 * q_small * r * (2 - r) / 2
    assert abs(diff / law - 1) < 1e-2
# Equal rate constants: closed forms against a numerical root and derivative
rng = np.random.default_rng(4)
for _ in range(200):
    thr = rng.uniform(0.01, 0.5)
    q = rng.uniform(0.02, 0.95) * (1 - thr)
    closed = ((1 - thr) * np.log((1 + q) / (1 - thr)),
              (1 - q - thr) * np.log(1 / (1 - q - thr)))
    for c, value in zip((1.0, 0.0), closed):
        E = edge_dose(1, 1, c, q, thr)
        e = 1e-4
        num = (net_acid(E * np.exp(e), 1, 1, c, q)
               - net_acid(E * np.exp(-e), 1, 1, c, q)) / (2 * e)
        assert abs(num - value) < 1e-6
    assert closed[0] > closed[1]

# Neutralization during exposure, fast on the scale of the exposure
K = 1e5                               # nm^3 per (mJ/cm2)


def onium_acid(E_end):
    def rhs(E, y):
        cat_p, cat_q, strong, weak = y
        n = K * strong * weak
        return [-Cp * cat_p, -Cq * cat_q, Cp * cat_p + Cq * cat_q - n, -n]
    s = solve_ivp(rhs, (0, E_end), [P0, Q0, 0, Q0], method="Radau",
                  rtol=1e-9, atol=1e-13)
    return s.y[2, -1]


def molecular_acid(E_end):
    def rhs(E, y):
        pag, acid, base = y
        n = K * acid * base
        return [-Cp * pag, Cp * pag - n, -Cq * base - n]
    s = solve_ivp(rhs, (0, E_end), [P0, 0, Q0], method="Radau",
                  rtol=1e-9, atol=1e-13)
    return s.y[1, -1]


H_onium = onium_acid(E_pdq)
assert abs(H_onium / h - 1) < 1e-4
E_mol = brentq(lambda E: molecular_acid(E) - h, 2, 15, xtol=1e-8)
dH_mol = (molecular_acid(E_mol + 0.1) - molecular_acid(E_mol - 0.1)) / 0.2
assert abs(dH_mol / (Cp * P0 * np.exp(-Cp * E_mol)) - 1) < 1e-3
G_mol = E_mol * dH_mol


# Edge shifts from dose and threshold errors, found as roots in x
def edge_position(dose, cq, thr):
    return brentq(lambda x: net_acid(image(x, dose), Cp, P0, cq, Q0) - thr,
                  0, pitch / 2, xtol=1e-12)


dose_shift = [edge_position(1.05 * E, c, h) - edge
              for E, c in ((E_pdq, Cq), (E_uni, 0.0))]
assert abs(dose_shift[0] - dose_shift[1]) < 1e-8
thr_shift = [edge - edge_position(E, c, 1.1 * h)
             for E, c in ((E_pdq, Cq), (E_uni, 0.0))]
for s, sl in zip(thr_shift, (slope_pdq, slope_uni)):
    assert abs(s / (0.1 * h / sl) - 1) < 0.03   # finite threshold change

# Counting noise in a column 10 nm x 10 nm x film thickness
volume = 100 * film
n_mc = 200000
pag_n = rng.poisson(P0 * volume, n_mc)
que_n = rng.poisson(Q0 * volume, n_mc)
H_mc = (rng.binomial(pag_n, -np.expm1(-Cp * E_pdq))
        - rng.binomial(que_n, np.exp(-Cq * E_pdq))) / volume
noise_pdq = np.sqrt((A_e + B_e) / volume)
assert abs(H_mc.std() / noise_pdq - 1) < 0.02
noise_uni = np.sqrt((acid_of(E_uni) + Q0) / volume)

# Reaction and diffusion during the bake, periodic grid
M, steps, kt_total = 180, 400, 4000.0
dx = pitch / M
xg = dx * np.arange(M)
lap = (2 - 2 * np.cos(2 * np.pi * np.arange(M // 2 + 1) / M)) / dx ** 2
kernel = np.exp(-0.5 * blur ** 2 / steps * lap)


def react(a, b, kdt):
    gap = np.maximum(np.abs(a - b), 1e-15)
    small = np.minimum(a, b)
    left = small * np.exp(-gap * kdt) / (1 - small * np.expm1(-gap * kdt) / gap)
    return a - small + left, b - small + left


assert abs(react(A_e, B_e, 50.0)[0] - baked_acid(A_e, B_e, 50.0)) < 1e-9


def bake(dose, base_of, base_moves):
    E = image(xg, dose)
    a, b = acid_of(E), base_of(E) * np.ones(M)
    for _ in range(steps):
        a, b = react(a, b, kt_total / steps / 2)
        a = np.fft.irfft(np.fft.rfft(a) * kernel, M)
        if base_moves:
            b = np.fft.irfft(np.fft.rfft(b) * kernel, M)
        a, b = react(a, b, kt_total / steps / 2)
    return a, b


def contour(a):
    half = slice(0, M // 2 + 1)
    pos = np.interp(h, a[half][::-1], xg[half][::-1])
    grad = -(np.roll(a, -1) - np.roll(a, 1)) / (2 * dx)
    return pos, np.interp(pos, xg, grad)


bases = {"PDQ": (E_pdq, lambda E: Q0 * np.exp(-Cq * E)),
         "matched uniform": (E_pdq, lambda E: B_e),
         "equal-load uniform": (E_uni, lambda E: Q0)}
nodes, weights = np.polynomial.hermite.hermgauss(40)
baked = {}
for name, (dose, base_of) in bases.items():
    for moves in (True, False):
        a, b = bake(dose, base_of, moves)
        baked[name, moves] = contour(a)
        if moves:
            E = image(edge - np.sqrt(2) * blur * nodes, dose)
            blurred = np.sum(weights * (acid_of(E) - base_of(E))) / np.sqrt(np.pi)
            assert abs((a - b)[M // 4] - blurred) < 2e-6

# Absorption: dose loss through the film and the photolysis budget
photon = const.h * const.c / wavelength           # J
to_area = 1e3 * photon * 1e14                     # cm2/mJ -> nm2 per molecule
need = (Cp * P0 + Cq * Q0) * to_area              # 1/nm at unit quantum yield
assert need < alpha
E_bottom = E_pdq * np.exp(-alpha * film)
bottom_shift = edge - brentq(
    lambda x: net_acid(image(x, E_bottom), Cp, P0, Cq, Q0) - h, 0, pitch / 2)

print(f"Generator P0, quencher Q0, threshold h: {P0}, {Q0}, {h} nm^-3")
print(f"Rate constants Cp, Cq: {Cp}, {Cq} cm2/mJ; r = {Cq/Cp:.2f}")
print(f"Pitch {pitch:.0f} nm, contrast {contrast}, edge at {edge:.1f} nm")
print(f"Optical log-slope at edge: {ils:.5f} 1/nm")
print("-- same dose, edge and edge base --")
print(f"Edge dose with PDQ: {E_pdq:.3f} mJ/cm2")
print(f"Acid A at edge: {A_e:.5f} nm^-3")
print(f"Surviving base B at edge: {B_e:.5f} nm^-3")
print(f"Slope of H, PDQ: {slope_pdq:.6f} nm^-4")
print(f"Slope of H, matched uniform: {slope_match:.6f} nm^-4")
print(f"Slope of H, light-generated base: {slope_pbg:.6f} nm^-4")
print(f"Gain g from formula: {gain:.4f}")
print(f"Gain from kinetics: {slope_pdq/slope_match:.4f}")
print("-- same loading, dose re-sized --")
print(f"Edge dose, uniform quencher: {E_uni:.3f} mJ/cm2")
print(f"Acid at edge, uniform quencher: {acid_of(E_uni):.5f} nm^-3")
print(f"G, PDQ: {G_pdq:.5f} nm^-3")
print(f"G, uniform: {G_uni:.5f} nm^-3")
print(f"G, linear limit Q0+h: {Q0+h:.5f} nm^-3")
print(f"Slope of H, uniform: {slope_uni:.6f} nm^-4")
print(f"Slope ratio PDQ/uniform: {slope_pdq/slope_uni:.4f}")
print(f"Advantage ends at r = {r_cross:.3f}")
print(f"G for r = 5: {G_fast:.5f} nm^-3")
print("-- neutralization during exposure --")
print(f"Onium quencher, H at PDQ edge dose: {H_onium:.6f} nm^-3")
print(f"Molecular quencher, edge dose: {E_mol:.3f} mJ/cm2")
print(f"Molecular quencher, G: {G_mol:.5f} nm^-3")
print("-- edge shifts: PDQ, equal-load uniform --")
print(f"Dose +5%: {dose_shift[0]:.3f}, {dose_shift[1]:.3f} nm")
print(f"Threshold +10%: {thr_shift[0]:.3f}, {thr_shift[1]:.3f} nm (inward)")
print(f"Counting volume: {volume:.0f} nm^3")
print(f"Noise of H: {noise_pdq:.5f}, {noise_uni:.5f} nm^-3")
print(f"Edge noise: {noise_pdq/slope_pdq:.2f}, {noise_uni/slope_uni:.2f} nm")
print(f"-- after bake, rms diffusion length {blur:.0f} nm --")
print(f"Rate constant times bake time: {kt_total:.0f} nm^3")
for (name, moves), (pos, sl) in baked.items():
    kind = "mobile" if moves else "fixed"
    print(f"{name}, {kind} base: edge {pos:.2f} nm, slope {sl:.6f} nm^-4")
for moves, kind in ((True, "mobile"), (False, "fixed")):
    s0 = baked["PDQ", moves][1]
    r1 = s0 / baked["matched uniform", moves][1]
    r2 = s0 / baked["equal-load uniform", moves][1]
    print(f"Slope ratios, {kind} base: matched {r1:.3f}, equal-load {r2:.3f}")
print("-- absorption --")
print(f"Film {film:.0f} nm, absorption {alpha*1e3:.2f} 1/um")
print(f"Photolysis needs at least {need*1e3:.3f} 1/um")
print(f"Dose loss at film bottom: {100*(1-np.exp(-alpha*film)):.1f} %")
print(f"Edge shift at film bottom: {bottom_shift:.2f} nm (inward)")
print("all assertions hold")
```

Output:

```
Generator P0, quencher Q0, threshold h: 0.1, 0.03, 0.01 nm^-3
Rate constants Cp, Cq: 0.05, 0.04 cm2/mJ; r = 0.80
Pitch 90 nm, contrast 0.8, edge at 22.5 nm
Optical log-slope at edge: 0.05585 1/nm
-- same dose, edge and edge base --
Edge dose with PDQ: 7.722 mJ/cm2
Acid A at edge: 0.03203 nm^-3
Surviving base B at edge: 0.02203 nm^-3
Slope of H, PDQ: 0.001846 nm^-4
Slope of H, matched uniform: 0.001466 nm^-4
Slope of H, light-generated base: 0.000416 nm^-4
Gain g from formula: 1.2593
Gain from kinetics: 1.2593
-- same loading, dose re-sized --
Edge dose, uniform quencher: 10.217 mJ/cm2
Acid at edge, uniform quencher: 0.04000 nm^-3
G, PDQ: 0.03305 nm^-3
G, uniform: 0.03065 nm^-3
G, linear limit Q0+h: 0.04000 nm^-3
Slope of H, uniform: 0.001712 nm^-4
Slope ratio PDQ/uniform: 1.0782
Advantage ends at r = 3.472
G for r = 5: 0.02875 nm^-3
-- neutralization during exposure --
Onium quencher, H at PDQ edge dose: 0.010000 nm^-3
Molecular quencher, edge dose: 9.116 mJ/cm2
Molecular quencher, G: 0.02890 nm^-3
-- edge shifts: PDQ, equal-load uniform --
Dose +5%: 0.853, 0.853 nm
Threshold +10%: 0.545, 0.589 nm (inward)
Counting volume: 8000 nm^3
Noise of H: 0.00260, 0.00296 nm^-3
Edge noise: 1.41, 1.73 nm
-- after bake, rms diffusion length 8 nm --
Rate constant times bake time: 4000 nm^3
PDQ, mobile base: edge 21.93 nm, slope 0.001569 nm^-4
PDQ, fixed base: edge 23.04 nm, slope 0.001273 nm^-4
matched uniform, mobile base: edge 21.90 nm, slope 0.001251 nm^-4
matched uniform, fixed base: edge 22.66 nm, slope 0.001081 nm^-4
equal-load uniform, mobile base: edge 21.71 nm, slope 0.001456 nm^-4
equal-load uniform, fixed base: edge 22.77 nm, slope 0.001194 nm^-4
Slope ratios, mobile base: matched 1.254, equal-load 1.077
Slope ratios, fixed base: matched 1.178, equal-load 1.066
-- absorption --
Film 80 nm, absorption 1.50 1/um
Photolysis needs at least 0.638 1/um
Dose loss at film bottom: 11.3 %
Edge shift at film bottom: 2.29 nm (inward)
all assertions hold
```
